**Bond stretches of an Si–O–Si bridge: dipole derivatives from atomic positions**

The program tests the result that, at fixed bond directions, the squared dipole derivatives of the normalized symmetric stretch $S$ and antisymmetric stretch $A$ have the ratio $\cot^2(\theta/2)$, where $\theta$ is the bridge angle at oxygen. It builds the dipole from atomic positions with a nonlinear bond dipole $p(r)$, differentiates it by central differences, and asserts agreement with the formulas at six angles from 100 to 170 degrees. It also asserts that the symmetric derivative vanishes for a straight bridge. At 144 degrees the printed ratio is 0.10557.

For oxygen moving between fixed silicon atoms, the program asserts the formulas with slope $p'=dp/dr$ and static part $\rho=p/r$, both taken at the equilibrium length. With $p'=1.0\,e$ and $\rho=0.6\,e$ the ratio per normalized stretch is 4.170, and it returns to 0.10557 when the static bond dipole is zero. Further assertions cover a 10-degree spread of angles, which gives 0.1131, and a coupling of 0.1 between the bonds, which gives 0.1577.

## Numerical verification

```python
"""Bond-dipole model of an Si-O-Si bridge with angle theta at oxygen.

Result under test: for normalized stretches S = (d1 + d2)/sqrt(2) and
A = (d1 - d2)/sqrt(2) at fixed bond directions,
    |dmu/dS|^2 / |dmu/dA|^2 = cot(theta/2)^2,  about 0.106 at 144 degrees.
Symbols: d1, d2 bond length changes; mu total dipole; p(r) dipole of one
bond, pointing from O to Si; slope = dp/dr at the equilibrium length;
rho = p/r at the equilibrium length. Lengths in nm, dipoles in e nm.
The numerical side differentiates a dipole built from atomic positions.
"""
import numpy as np

LENGTH = 0.161      # nm, rough typical Si-O bond length
ANGLE = 144.0       # degrees
SLOPE = 1.0         # e
RHO = 0.6           # e
SPREAD = 10.0       # degrees, standard deviation of the bridge angle
COUPLING = 0.1      # share of slope passed to the other bond
STEP = 1e-5         # nm, finite-difference step
TOL = 1e-7          # covers the finite-difference error


def power_law(r):
    """Nonlinear bond dipole with the chosen value and slope at LENGTH."""
    return RHO * LENGTH * (r / LENGTH) ** (SLOPE / RHO)


def no_static_dipole(r):
    """Bond dipole that vanishes at the equilibrium length."""
    return SLOPE * (r - LENGTH)


def directions(angle):
    half = np.radians(angle) / 2
    return np.array([[np.sin(half), np.cos(half)],
                     [-np.sin(half), np.cos(half)]])


def dipole(oxygen, silicons, bond_dipole=power_law, coupling=0.0):
    bonds = silicons - oxygen
    r = np.linalg.norm(bonds, axis=1)
    size = bond_dipole(r) + coupling * SLOPE * (r[::-1] - LENGTH)
    return (size[:, None] * bonds / r[:, None]).sum(axis=0)


def stretch_derivative(angle, sign, coupling=0.0):
    """Dipole derivative for S (sign=+1) or A (sign=-1), directions fixed."""
    e = directions(angle)
    change = np.array([1.0, sign]) / np.sqrt(2)

    def at(q):
        lengths = LENGTH + q * change
        return dipole(np.zeros(2), lengths[:, None] * e, coupling=coupling)
    return (at(STEP) - at(-STEP)) / (2 * STEP)


def oxygen_motion(angle, axis, sign, bond_dipole=power_law):
    """Dipole change and normalized stretch per unit oxygen displacement."""
    silicons = LENGTH * directions(angle)
    move = STEP * np.eye(2)[axis]
    d_mu = (dipole(move, silicons, bond_dipole)
            - dipole(-move, silicons, bond_dipole)) / (2 * STEP)
    d_r = (np.linalg.norm(silicons - move, axis=1)
           - np.linalg.norm(silicons + move, axis=1)) / (2 * STEP)
    return np.linalg.norm(d_mu), abs(d_r[0] + sign * d_r[1]) / np.sqrt(2)


def cot2(angle):
    return 1 / np.tan(np.radians(angle) / 2) ** 2


# Fixed-direction stretches at several angles
for angle in (100.0, 120.0, 134.0, 144.0, 154.0, 170.0):
    d_s = stretch_derivative(angle, +1)
    d_a = stretch_derivative(angle, -1)
    half = np.radians(angle) / 2
    assert abs(d_s @ d_s - 2 * SLOPE**2 * np.cos(half)**2) < TOL
    assert abs(d_a @ d_a - 2 * SLOPE**2 * np.sin(half)**2) < TOL
    assert abs((d_s @ d_s) / (d_a @ d_a) - cot2(angle)) < TOL
    assert abs(d_s @ d_a) < TOL
    assert abs(d_s[0]) < TOL and abs(d_a[1]) < TOL
assert np.linalg.norm(stretch_derivative(180.0, +1)) < TOL

sym = stretch_derivative(ANGLE, +1)
anti = stretch_derivative(ANGLE, -1)
sym2, anti2 = sym @ sym, anti @ anti
ratio = sym2 / anti2
assert abs(ratio - (1 - 2 / np.sqrt(5))) < TOL
assert abs(ratio - 0.106) < 0.0005

# Oxygen moves between fixed silicon atoms, so the bonds also turn
c2 = np.cos(np.radians(ANGLE) / 2) ** 2
s2 = 1 - c2
bis_mu, bis_stretch = oxygen_motion(ANGLE, 1, +1)
line_mu, line_stretch = oxygen_motion(ANGLE, 0, -1)
assert abs(bis_mu - 2 * (SLOPE * c2 + RHO * s2)) < TOL
assert abs(line_mu - 2 * (SLOPE * s2 + RHO * c2)) < TOL
assert abs(bis_stretch - np.sqrt(2 * c2)) < TOL
assert abs(line_stretch - np.sqrt(2 * s2)) < TOL
motion_ratio = (bis_mu / line_mu) ** 2
turning_ratio = ((bis_mu / bis_stretch) / (line_mu / line_stretch)) ** 2

# Without a static bond dipole the turning has no effect
b_mu, b_st = oxygen_motion(ANGLE, 1, +1, no_static_dipole)
l_mu, l_st = oxygen_motion(ANGLE, 0, -1, no_static_dipole)
no_static_ratio = ((b_mu / b_st) / (l_mu / l_st)) ** 2
assert abs(no_static_ratio - cot2(ANGLE)) < TOL

# Gaussian spread of bridge angles: average the squares, then divide
offsets = np.linspace(-8, 8, 401)
weights = np.exp(-offsets**2 / 2)
weights /= weights.sum()
mean_s = mean_a = 0.0
for offset, weight in zip(offsets, weights):
    d_s = stretch_derivative(ANGLE + SPREAD * offset, +1)
    d_a = stretch_derivative(ANGLE + SPREAD * offset, -1)
    mean_s += weight * (d_s @ d_s)
    mean_a += weight * (d_a @ d_a)
spread_ratio = mean_s / mean_a
damping = np.exp(-np.radians(SPREAD) ** 2 / 2)
mean_cos = damping * np.cos(np.radians(ANGLE))
assert abs(spread_ratio - (1 + mean_cos) / (1 - mean_cos)) < TOL

# Stretching one bond also changes the dipole of the other
k_s = stretch_derivative(ANGLE, +1, COUPLING)
k_a = stretch_derivative(ANGLE, -1, COUPLING)
coupled_ratio = (k_s @ k_s) / (k_a @ k_a)
factor = ((1 + COUPLING) / (1 - COUPLING)) ** 2
assert abs(coupled_ratio - factor * cot2(ANGLE)) < TOL

# For these inputs bond turning is the largest of the three neglected effects
assert abs(turning_ratio - ratio) > abs(coupled_ratio - ratio)
assert abs(turning_ratio - ratio) > abs(spread_ratio - ratio)

print("INPUTS")
print(f"bond length                          {LENGTH:.3f} nm")
print(f"bridge angle                         {ANGLE:.0f} degrees")
print(f"slope of bond dipole p'              {SLOPE:.1f} e")
print(f"static bond dipole over length rho   {RHO:.1f} e")
print(f"standard deviation of angle          {SPREAD:.0f} degrees")
print(f"coupling between bonds x             {COUPLING:.1f}")
print("PURE STRETCHES, BOND DIRECTIONS FIXED")
print(f"cos(144 degrees)                     {np.cos(np.radians(ANGLE)):.5f}")
print(f"size of dmu/dS                       {np.sqrt(sym2):.4f} e")
print(f"size of dmu/dA                       {np.sqrt(anti2):.4f} e")
print(f"squared dmu/dS                       {sym2:.4f} e^2")
print(f"squared dmu/dA                       {anti2:.4f} e^2")
print(f"sum of the squares                   {sym2 + anti2:.4f} e^2")
print(f"ratio, symmetric over antisymmetric  {ratio:.5f}")
print(f"inverse ratio                        {1 / ratio:.3f}")
print("OXYGEN MOVES, SILICON FIXED")
print(f"bisector: part from stretching       {2 * SLOPE * c2:.4f} e")
print(f"bisector: part from turning          {2 * RHO * s2:.4f} e")
print(f"bisector: whole dipole derivative    {bis_mu:.4f} e")
print(f"Si-Si line: part from stretching     {2 * SLOPE * s2:.4f} e")
print(f"Si-Si line: part from turning        {2 * RHO * c2:.4f} e")
print(f"Si-Si line: whole dipole derivative  {line_mu:.4f} e")
print(f"normalized stretch per displacement, bisector   {bis_stretch:.4f}")
print(f"normalized stretch per displacement, Si-Si line {line_stretch:.4f}")
print(f"squared ratio per oxygen displacement {motion_ratio:.4f}")
print(f"squared ratio per normalized stretch  {turning_ratio:.3f}")
print(f"same, with no static bond dipole      {no_static_ratio:.5f}")
print("OTHER NEGLECTED EFFECTS, BOND DIRECTIONS FIXED")
print(f"ratio at 134 degrees                 {cot2(134.0):.4f}")
print(f"ratio at 154 degrees                 {cot2(154.0):.4f}")
print(f"damping factor g of mean cosine      {damping:.5f}")
print(f"ratio of averages over angle spread  {spread_ratio:.4f}")
print(f"factor from coupling between bonds   {factor:.4f}")
print(f"ratio with coupling between bonds    {coupled_ratio:.4f}")
print("no test failed")
```

Printed output:

```
INPUTS
bond length                          0.161 nm
bridge angle                         144 degrees
slope of bond dipole p'              1.0 e
static bond dipole over length rho   0.6 e
standard deviation of angle          10 degrees
coupling between bonds x             0.1
PURE STRETCHES, BOND DIRECTIONS FIXED
cos(144 degrees)                     -0.80902
size of dmu/dS                       0.4370 e
size of dmu/dA                       1.3450 e
squared dmu/dS                       0.1910 e^2
squared dmu/dA                       1.8090 e^2
sum of the squares                   2.0000 e^2
ratio, symmetric over antisymmetric  0.10557
inverse ratio                        9.472
OXYGEN MOVES, SILICON FIXED
bisector: part from stretching       0.1910 e
bisector: part from turning          1.0854 e
bisector: whole dipole derivative    1.2764 e
Si-Si line: part from stretching     1.8090 e
Si-Si line: part from turning        0.1146 e
Si-Si line: whole dipole derivative  1.9236 e
normalized stretch per displacement, bisector   0.4370
normalized stretch per displacement, Si-Si line 1.3450
squared ratio per oxygen displacement 0.4403
squared ratio per normalized stretch  4.170
same, with no static bond dipole      0.10557
OTHER NEGLECTED EFFECTS, BOND DIRECTIONS FIXED
ratio at 134 degrees                 0.1802
ratio at 154 degrees                 0.0533
damping factor g of mean cosine      0.98488
ratio of averages over angle spread  0.1131
factor from coupling between bonds   1.4938
ratio with coupling between bonds    0.1577
no test failed
```
